# When evanescent states acquire a real wavevector in a second-neighbour chain: test program

```python
"""
Complex bands of a chain with first- and second-neighbour hopping.

Band: E(k) = e0 + 2 t1 cos(ka) + 2 t2 cos(2ka), with k = q + i kappa.
Result under test: evanescent states with q away from 0 and pi/a exist
if and only if (E - Estar)/t2 < 0, where
    Estar = e0 - 2 t2 - t1^2/(4 t2).
Symbols: a spacing, e0 site energy, t1 and t2 hoppings,
xstar = -t1/(4 t2), lam = exp(ika) the factor from site to site.
Energies in eV, lengths in nm, masses in free-electron masses.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import toeplitz
from scipy.optimize import minimize_scalar


def band(ka, e0, t1, t2):
    return e0 + 2 * t1 * np.cos(ka) + 2 * t2 * np.cos(2 * ka)


def branch_energy(e0, t1, t2):
    return e0 - 2 * t2 - t1**2 / (4 * t2)


def decaying_factors(energy, e0, t1, t2):
    """Roots of the site equation that decay to the right."""
    lam = np.roots([t2, t1, e0 - energy, t1, t2])
    return lam[np.abs(lam) < 1 - 1e-6]


def closed_form(energy, e0, t1, t2):
    """kappa*a and q*a on the side where cos(ka) is not real."""
    xstar = -t1 / (4 * t2)
    y = np.sqrt(abs(energy - branch_energy(e0, t1, t2)) / (4 * abs(t2)))
    r_plus, r_minus = np.hypot(xstar + 1, y), np.hypot(xstar - 1, y)
    cosh_part = max(1.0, (r_plus + r_minus) / 2)
    return np.arccosh(cosh_part), np.arccos((r_plus - r_minus) / 2)


def point_response(energy, e0, t1, t2, sites=401):
    """Solve (E - H) g = delta on a long finite chain; g from the source on."""
    column = np.zeros(sites)
    column[:3] = e0, t1, t2
    source = np.zeros(sites)
    source[sites // 2] = 1.0
    g = np.linalg.solve(energy * np.eye(sites) - toeplitz(column), source)
    return g[sites // 2:]


def sign_changes(values):
    return int(np.sum(values[1:] * values[:-1] < 0))


# --- Random chains: energy condition, closed form, position of Estar ---
rng = np.random.default_rng(7)
ka_grid = np.linspace(0, np.pi, 20001)
n_complex = n_plain = n_edge = n_gap = 0
for _ in range(1500):
    e0, t1 = rng.uniform(-1, 1), rng.uniform(-2, 2)
    t2 = rng.choice([-1, 1]) * rng.uniform(0.05, 1)
    energy = rng.uniform(-7, 7)
    estar = branch_energy(e0, t1, t2)
    if abs(energy - estar) < 1e-3 * abs(t2):
        continue  # nearly double roots cannot be classified numerically
    lam = decaying_factors(energy, e0, t1, t2)
    oblique = np.abs(lam.imag) > 1e-6 * np.abs(lam)
    assert np.any(oblique) == ((energy - estar) / t2 < 0)
    if np.any(oblique):
        assert len(lam) == 2 and np.all(oblique)
        kappa_a, q_a = closed_form(energy, e0, t1, t2)
        assert np.allclose(-np.log(np.abs(lam)), kappa_a, atol=1e-7)
        assert np.allclose(np.abs(np.angle(lam)), q_a, atol=1e-7)
        n_complex += 1
    else:
        n_plain += 1
    levels = band(ka_grid, e0, t1, t2)
    distance = levels.min() - estar if t2 > 0 else estar - levels.max()
    offset = max(0.0, abs(t1) - 4 * abs(t2))**2 / (4 * abs(t2))
    assert abs(distance - offset) < 1e-6  # limited by the k grid
    n_gap += offset > 0
    n_edge += offset == 0
assert min(n_complex, n_plain, n_edge, n_gap) > 100

# --- Chain whose branch point lies inside the gap ---
g_e0, g_t1, g_t2 = 0.0, -1.0, 0.15
g_par = (g_e0, g_t1, g_t2)
g_edge = band(ka_grid, *g_par).min()
g_star = branch_energy(*g_par)
g_x = -g_t1 / (4 * g_t2)
y_small = 1e-3
lam = decaying_factors(g_star - 4 * g_t2 * y_small**2, *g_par)
onset = y_small / np.sqrt(g_x**2 - 1)
assert np.allclose(np.abs(np.angle(lam)), onset, rtol=1e-4)
g_depths = [0.10, 0.20, 0.40, 0.80]
g_rows = []
for depth in g_depths:
    lam = decaying_factors(g_edge - depth, *g_par)
    kap = np.sort(-np.log(np.abs(lam)))
    flips = sign_changes(point_response(g_edge - depth, *g_par)[:21])
    g_rows.append((depth, kap[0], kap[1], np.abs(np.angle(lam)).max(), flips))
    assert (flips > 0) == (g_edge - depth < g_star)

# --- Border case |t1| = 4|t2|: quartic edge, kappa close to q near it ---
lam = decaying_factors(branch_energy(0, -4, 1) - 1e-6, 0, -4, 1)
assert np.allclose(-np.log(np.abs(lam)), np.abs(np.angle(lam)), rtol=1e-2)

# --- Far from the band q tends to pi/(2a) ---
lam = decaying_factors(-1e6, *g_par)
assert np.allclose(np.abs(np.angle(lam)), np.pi / 2, atol=5e-3)

# --- Silicon conduction band along [100], planes a0/4 apart ---
h2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2
a0, valley, m_long, m_trans = 0.543, 0.85, 0.92, 0.19
gap, temperature = 1.12, 300.0
barrier, length, body = 0.30, 5.0, 5.0
a = a0 / 4
k0 = valley * 2 * np.pi / a0
s_x = np.cos(k0 * a)
s_t2 = h2m / m_long / (4 * a**2 * (1 - s_x**2))
s_t1 = -4 * s_t2 * s_x
s_e0 = 2 * s_t2 + s_t1**2 / (4 * s_t2)  # puts the band edge at zero
s_par = (s_e0, s_t1, s_t2)

found = minimize_scalar(lambda u: band(u, *s_par), bounds=(0.1, 3.0),
                        method="bounded", options={"xatol": 1e-10})
assert abs(found.x - k0 * a) < 1e-5 and abs(found.fun) < 1e-9
step = 1e-3
curv = (band(found.x + step, *s_par) - 2 * band(found.x, *s_par)
        + band(found.x - step, *s_par)) / step**2
mass_numeric = 2 * h2m / (curv * a**2)
assert abs(mass_numeric / m_long - 1) < 1e-4


def silicon(depth):
    """kappa and q in 1/nm at a given depth below the band edge."""
    kappa_a, q_a = closed_form(-depth, *s_par)
    return kappa_a / a, q_a / a


def tunnel_mass(depth):
    return h2m * silicon(depth)[0]**2 / depth


assert abs(tunnel_mass(1e-3) / m_long - 1) < 1e-3

# decay and oscillation read off the directly solved response
response = point_response(-barrier, *s_par)
matrix = np.array([[response[4], -response[3]], [response[5], -response[4]]])
total, product = np.linalg.solve(matrix, response[5:7])
lam_fit = np.roots([1, -total, product])
kappa, q = silicon(barrier)
assert np.allclose(-np.log(np.abs(lam_fit)) / a, kappa, rtol=1e-6)
assert np.allclose(np.abs(np.angle(lam_fit)) / a, q, rtol=1e-6)
flips_si = sign_changes(response[:61])
flips_expected = 60 * q * a / np.pi
assert abs(flips_si - flips_expected) <= 1

# --- Sizes of what the chain leaves out ---
kT = const.k * temperature / const.e
kappa_par = np.sqrt(m_long * barrier / h2m)
kappa_trans = np.sqrt(m_trans * barrier / h2m)
kappa_franz = kappa * np.sqrt(1 - barrier / gap)
action = 2 * quad(lambda s: silicon(barrier * (1 - s * s))[0],
                  0, 1)[0] * length
confine = h2m * (np.pi / body)**2
offset_valley = confine * (1 / m_trans - 1 / m_long)

print("Random chains: with / without oblique states:", n_complex, n_plain)
print("Random chains: Estar at edge / in gap:", n_edge, n_gap)
print("GAP CHAIN")
print(f"t1, t2, e0 = {g_t1:.2f}, {g_t2:.2f}, {g_e0:.2f} eV")
print(f"xstar = {g_x:.4f}")
print(f"band edge = {g_edge:.4f} eV, Estar = {g_star:.4f} eV")
print(f"Estar below edge by {g_edge - g_star:.4f} eV")
print("depth eV | kappa*a (two states) | q*a rad | sign changes, 20 steps")
for row in g_rows:
    print("%.2f | %.4f %.4f | %.4f | %d" % row)
print("SILICON CHAIN, [100]")
print(f"a0 = {a0:.3f} nm, plane spacing a = {a:.5f} nm")
print(f"valley position = {valley:.2f} of Gamma-X, k0 = {k0:.3f} 1/nm")
print(f"k0*a = {k0 * a:.4f} rad, xstar = {s_x:.4f}")
print(f"longitudinal mass = {m_long:.2f} m0")
print(f"hbar^2/(2 m0) = {h2m:.5f} eV nm^2")
print(f"t1 = {s_t1:.4f} eV, t2 = {s_t2:.4f} eV, e0 = {s_e0:.4f} eV")
print(f"|t1|/(4 t2) = {abs(s_t1) / (4 * s_t2):.4f}")
print(f"mass from numerical curvature = {mass_numeric:.4f} m0")
print(f"chain energy at X above edge = {band(np.pi / 2, *s_par):.3f} eV")
print(f"chain energy at k=0 above edge = {band(0, *s_par):.3f} eV")
print("depth eV | kappa 1/nm | q 1/nm | q*a/pi | tunnelling mass m0")
for depth in (0.05, 0.10, 0.30, 0.50):
    kap, qq = silicon(depth)
    print(f"{depth:.2f} | {kap:.4f} | {qq:.4f} | {qq * a / np.pi:.4f}"
          f" | {tunnel_mass(depth):.4f}")
print(f"barrier = {barrier:.2f} eV, length = {length:.1f} nm")
print(f"y at barrier depth = {np.sqrt(barrier / (4 * s_t2)):.4f}")
print(f"decay length 1/kappa = {1 / kappa:.4f} nm")
print(f"real-part wavelength 2pi/q = {2 * np.pi / q:.4f} nm")
print(f"sign changes in 60 steps: {flips_si}, from q: {flips_expected:.2f}")
print(f"exp(-2 kappa L), chain = {np.exp(-2 * kappa * length):.2e}")
print("NEGLECTED EFFECTS")
print(f"parabolic kappa, long. mass = {kappa_par:.4f} 1/nm")
print(f"parabolic factor = {np.exp(-2 * kappa_par * length):.2e}")
print(f"transverse mass = {m_trans:.2f} m0, kappa = {kappa_trans:.4f} 1/nm")
print(f"parabolic transverse-valley factor = {np.exp(-2 * kappa_trans * length):.2e}")
print(f"T = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"thermal factor exp(-barrier/kT) = {np.exp(-barrier / kT):.2e}")
print(f"rounded (parabolic) barrier factor = {np.exp(-action):.2e}")
print(f"gap = {gap:.2f} eV, Franz kappa (indirect gap, too low) = {kappa_franz:.4f} 1/nm")
print(f"Franz factor (indirect gap, too high) = {np.exp(-2 * kappa_franz * length):.2e}")
print(f"body = {body:.1f} nm, valley offset = {offset_valley:.4f} eV")
print(f"valley Boltzmann factor (nondegenerate source) = {np.exp(-offset_valley / kT):.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Random chains: with / without oblique states: 550 950
Random chains: Estar at edge / in gap: 1185 315
GAP CHAIN
t1, t2, e0 = -1.00, 0.15, 0.00 eV
xstar = 1.6667
band edge = -1.7000 eV, Estar = -1.9667 eV
Estar below edge by 0.2667 eV
depth eV | kappa*a (two states) | q*a rad | sign changes, 20 steps
0.10 | 0.5225 1.4222 | 0.0000 | 0
0.20 | 0.7954 1.3170 | 0.0000 | 0
0.40 | 1.1673 1.1673 | 0.3309 | 2
0.80 | 1.3121 1.3121 | 0.5793 | 3
SILICON CHAIN, [100]
a0 = 0.543 nm, plane spacing a = 0.13575 nm
valley position = 0.85 of Gamma-X, k0 = 9.836 1/nm
k0*a = 1.3352 rad, xstar = 0.2334
longitudinal mass = 0.92 m0
hbar^2/(2 m0) = 0.03810 eV nm^2
t1 = -0.5549 eV, t2 = 0.5942 eV, e0 = 1.3179 eV
|t1|/(4 t2) = 0.2334
mass from numerical curvature = 0.9200 m0
chain energy at X above edge = 0.130 eV
chain energy at k=0 above edge = 1.397 eV
depth eV | kappa 1/nm | q 1/nm | q*a/pi | tunnelling mass m0
0.05 | 1.0941 | 9.8549 | 0.4258 | 0.9121
0.10 | 1.5408 | 9.8735 | 0.4266 | 0.9045
0.30 | 2.6265 | 9.9421 | 0.4296 | 0.8761
0.50 | 3.3410 | 10.0026 | 0.4322 | 0.8506
barrier = 0.30 eV, length = 5.0 nm
y at barrier depth = 0.3553
decay length 1/kappa = 0.3807 nm
real-part wavelength 2pi/q = 0.6320 nm
sign changes in 60 steps: 26, from q: 25.78
exp(-2 kappa L), chain = 3.92e-12
NEGLECTED EFFECTS
parabolic kappa, long. mass = 2.6915 1/nm
parabolic factor = 2.05e-12
transverse mass = 0.19 m0, kappa = 1.2231 1/nm
parabolic transverse-valley factor = 4.87e-06
T = 300 K, kT = 0.02585 eV
thermal factor exp(-barrier/kT) = 9.12e-06
rounded (parabolic) barrier factor = 9.73e-10
gap = 1.12 eV, Franz kappa (indirect gap, too low) = 2.2473 1/nm
Franz factor (indirect gap, too high) = 1.74e-10
body = 5.0 nm, valley offset = 0.0628 eV
valley Boltzmann factor (nondegenerate source) = 0.088
ALL CHECKS PASSED
```
